# Magnetic and kinetic balance in Dirac calculations of 1s magnetizability, part 1

(Sections cited here and not found follow in the second part.)

A four-component calculation of the magnetizability of a hydrogen-like 1s state, with uncontracted s-type Gaussians on the nucleus for the large component and the usual kinetically balanced small component, gives in the nonrelativistic limit only two thirds of the diamagnetic value of its own s basis, however many s functions are used, and hence two thirds of the correct answer when the s basis is complete. For Th⁸⁹⁺ its share of the exact Dirac value is 53.6 %. The fault lies in the small-component basis. Restricted kinetic balance (RKB) generates it with $\boldsymbol\sigma\cdot\mathbf p$, the operator that links the two components without a field, while in a field the link is $\boldsymbol\sigma\cdot(\mathbf p+\mathbf A)$. Restricted magnetic balance (RMB) uses the latter.

**Conventions.** Hartree atomic units are used and the electron charge is $-1$, so $\boldsymbol\pi=\mathbf p+\mathbf A$. The field $B$ is uniform along $z$, with $\mathbf A=B\boldsymbol{\mathcal A}$ and $\boldsymbol{\mathcal A}=\tfrac12\hat{\mathbf z}\times\mathbf r$. With the rest energy subtracted, the one-electron Dirac equation is
$$V\psi^L+c\,\boldsymbol\sigma\cdot\boldsymbol\pi\,\psi^S=E\psi^L,\qquad c\,\boldsymbol\sigma\cdot\boldsymbol\pi\,\psi^L+(V-2c^2)\psi^S=E\psi^S .$$
The energy is expanded as $E=E_0+BE_1+B^2E_2$, and the magnetizability is $\xi=-2E_2$. The large basis is a fixed finite set of $N$ field-independent two-spinors $\chi_\mu$, with the spurious solutions $\boldsymbol\sigma\cdot\mathbf p\,\chi=0$ excluded by square integrability.

## (a) The RMB basis and its matrices

*Find the small basis suited to the field and the matrix equation it gives, ordered in powers of $B$.*

**Solution.** The second Dirac equation is solved for the small component:
$$\psi^S=\frac{c}{2c^2+E-V}\,\boldsymbol\sigma\cdot\boldsymbol\pi\,\psi^L\;\longrightarrow\;\frac1{2c}\boldsymbol\sigma\cdot\boldsymbol\pi\,\psi^L\qquad(|E-V|\ll 2c^2).$$
This suggests $\phi_\mu=\frac1{2c}\boldsymbol\sigma\cdot\boldsymbol\pi\chi_\mu$, with $\psi^L=\sum a_\mu\chi_\mu$ and $\psi^S=\sum b_\mu\phi_\mu$. The coefficients $\mathbf b$ are independent of $\mathbf a$. The balance is exact only for $c\to\infty$, and the freedom in $\mathbf b$ must absorb the factor $2c^2/(2c^2+E-V)$, which departs from 1 near a nucleus.

Define $S=\langle\chi|\chi\rangle$, $V=\langle\chi|V|\chi\rangle$, $T=\tfrac12\langle\boldsymbol\sigma\cdot\boldsymbol\pi\chi|\boldsymbol\sigma\cdot\boldsymbol\pi\chi\rangle$ and $W=\langle\boldsymbol\sigma\cdot\boldsymbol\pi\chi|V|\boldsymbol\sigma\cdot\boldsymbol\pi\chi\rangle$. Since $\boldsymbol\sigma\cdot\boldsymbol\pi$ is Hermitian, $c\langle\chi|\boldsymbol\sigma\cdot\boldsymbol\pi|\phi\rangle=c\cdot\frac1{2c}\cdot2T=T$. Also $\langle\phi|\phi\rangle=2T/4c^2=T/2c^2$ and $\langle\phi|V-2c^2|\phi\rangle=W/4c^2-T$. Hence $HC=E\,\Sigma\, C$ with
$$H=\begin{pmatrix}V&T\\T&W/4c^2-T\end{pmatrix},\qquad \Sigma=\begin{pmatrix}S&0\\0&T/2c^2\end{pmatrix},\qquad C=\begin{pmatrix}\mathbf a\\\mathbf b\end{pmatrix}.$$

The Pauli identity gives $(\boldsymbol\sigma\cdot\boldsymbol\pi)^2=\pi^2+i\boldsymbol\sigma\cdot(\boldsymbol\pi\times\boldsymbol\pi)$. The $z$ component of the cross product is $[\pi_x,\pi_y]=[p_x,A_y]+[A_x,p_y]=-i\partial_xA_y+i\partial_yA_x=-iB$, and the others vanish, so $(\boldsymbol\sigma\cdot\boldsymbol\pi)^2=\pi^2+B\sigma_z$. Because $\nabla\cdot\mathbf A=0$, $\pi^2=p^2+2\mathbf A\cdot\mathbf p+A^2$, with $2\mathbf A\cdot\mathbf p=B(xp_y-yp_x)=BL_z$ and $A^2=B^2r^2\sin^2\theta/4$. Therefore $T=T_0+BT_1+B^2T_2$ with
$$T_0=\langle\tfrac12p^2\rangle,\qquad T_1=\langle\tfrac12(L_z+\sigma_z)\rangle,\qquad T_2=\langle\tfrac12\mathcal A^2\rangle=\langle\tfrac18r^2\sin^2\theta\rangle .$$
In the same way $W=W_0+BW_1+B^2W_2$, with $W_2=\langle\mathcal A^2V\rangle$ because $(\boldsymbol\sigma\cdot\boldsymbol{\mathcal A})^2=\mathcal A^2$. The Dirac operator is linear in $B$. Its RMB matrix is quadratic in $B$, and its metric depends on $B$, because the basis does.

## (b) Second-order energy with a field-dependent metric

*Derive $E_1$ and $E_2$ for a state that is non-degenerate within its symmetry block.*

**Solution.** Write $K=H-E\Sigma=K_0+BK_1+B^2K_2$, where
$$K_0=H_0-E_0\Sigma_0,\quad K_1=H_1-E_0\Sigma_1-E_1\Sigma_0,\quad K_2=H_2-E_0\Sigma_2-E_1\Sigma_1-E_2\Sigma_0 .$$
The field-free eigenvectors obey $H_0C_n=E_n\Sigma_0C_n$ and $C_m^\dagger\Sigma_0C_n=\delta_{mn}$. With $C=C_0+BC^{(1)}+B^2C^{(2)}$, the orders of $KC=0$ are $K_0C^{(1)}+K_1C_0=0$ and $K_0C^{(2)}+K_1C^{(1)}+K_2C_0=0$. Multiplying the first by $C_0^\dagger$ removes the $K_0$ term, since $C_0^\dagger K_0=0$, and gives
$$E_1=C_0^\dagger(H_1-E_0\Sigma_1)C_0 .$$
Multiplying it by $C_n^\dagger$, with $C_n^\dagger K_0=(E_n-E_0)C_n^\dagger\Sigma_0$, gives the coefficient of $C_n$ in $C^{(1)}$ as $-v_n/(E_n-E_0)$, where $v_n=C_n^\dagger(H_1-E_0\Sigma_1)C_0$; the $E_1\Sigma_0$ term drops by orthogonality. A multiple of $C_0$ in $C^{(1)}$ is harmless because $C_0^\dagger K_1C_0=0$. Multiplying the second-order equation by $C_0^\dagger$ yields
$$E_2=\underbrace{C_0^\dagger(H_2-E_0\Sigma_2-E_1\Sigma_1)C_0}_{\text{dia}}\;-\sum_{n\ne0}\frac{|v_n|^2}{E_n-E_0}.$$
For the lowest positive-energy state of the block, the positive-energy terms of the sum are negative and the negative-energy terms are positive. The terms in $\Sigma_1$ and $\Sigma_2$ belong to the result; they enter at relative order $c^{-2}$.

## (c) Explicit diamagnetism in RMB

*Show that the dia term tends to $\langle\mathcal A^2\rangle/2$ for $c\to\infty$ and that the negative-energy sum is $O(c^{-4})$.*

**Solution.** Inserting the blocks of (a),
$$E_2^{\rm dia}=\mathbf a^\dagger T_2\mathbf b+\mathbf b^\dagger T_2\mathbf a-\mathbf b^\dagger T_2\mathbf b+\frac{\mathbf b^\dagger W_2\mathbf b}{4c^2}-\frac{E_0\,\mathbf b^\dagger T_2\mathbf b+E_1\,\mathbf b^\dagger T_1\mathbf b}{2c^2}.$$
The lower field-free equation, $T_0\mathbf a+(W_0/4c^2-T_0)\mathbf b=E_0T_0\mathbf b/2c^2$, gives
$$\mathbf a-\mathbf b=\frac1{4c^2}\left(2E_0-T_0^{-1}W_0\right)\mathbf b=O(c^{-2}).$$
The first three terms then combine to $\mathbf a^\dagger T_2\mathbf a$, and $E_2^{\rm dia}=\tfrac12\langle\psi^L|\mathcal A^2|\psi^L\rangle+O(c^{-2})$. This is the Langevin term, an expectation value over the unperturbed state, obtained in any basis.

For a negative-energy state $E_n=-2c^2+O(1)$. The upper equation gives $\mathbf a_n=(E_nS-V)^{-1}T_0\mathbf b_n=O(c^{-2})\,\mathbf b_n$. The normalization $\mathbf a_n^\dagger S\mathbf a_n+\mathbf b_n^\dagger T_0\mathbf b_n/2c^2=1$ then forces $\mathbf b_n=O(c)$ and $\mathbf a_n=O(c^{-1})$. The matrix element is
$$v_n=\mathbf a_n^\dagger T_1\mathbf b+\mathbf b_n^\dagger\Big[T_1(\mathbf a-\mathbf b)+\frac{W_1\mathbf b}{4c^2}-\frac{E_0T_1\mathbf b}{2c^2}\Big].$$
The first term is $O(c^{-1})$. The bracket is $O(c^{-2})$, so the second term is also $O(c^{-1})$. Each contribution $|v_n|^2/(E_0-E_n)$ is thus $O(c^{-2})/2c^2=O(c^{-4})$. For positive-energy states $\mathbf b_n=O(1)$, the bracket vanishes in the limit, and $v_n\to\mathbf a_n^\dagger T_1\mathbf a$, the paramagnetic element of $\tfrac12(L_z+\sigma_z)$.

The same argument holds at finite $B$: the lower equation gives $\mathbf b\to\mathbf a$, and the upper one becomes $(V+T)\mathbf a=ES\mathbf a$. This is the Ritz problem of the Pauli operator $\tfrac12(\boldsymbol\sigma\cdot\boldsymbol\pi)^2+V$, whose roots are upper bounds to the total energy at that field. The bound does not apply to $E_2$ separately. The orders in $c$ are statements for a fixed basis, valid once $c^2$ exceeds the largest kinetic energies that matter.

Numerically, for hydrogen with eight s exponents $0.02\cdot3^k$ and the four lowest of them as d$_{3/2}$ exponents, the negative-energy sum is $4.9274\times10^{-10}$ at $c=100$ and $3.0804\times10^{-11}$ at $c=200$, a ratio of 15.996 against $2^4=16$. At $c=3000$ the dia term and the Schrödinger value of $\langle\mathcal A^2\rangle/2$ in this basis both equal 0.250208.

## (d) Diamagnetism in RKB

*Repeat the analysis for $\phi^0_\mu=\frac1{2c}\boldsymbol\sigma\cdot\mathbf p\chi_\mu$ and find the error relative to RMB.*

**Solution.** The basis is field-free, so $H_0$ and $\Sigma_0$ are those of RMB, and $\Sigma_1=\Sigma_2=H_2=0$. The field enters only the off-diagonal block, $c\langle\chi|\boldsymbol\sigma\cdot\boldsymbol\pi|\phi^0\rangle=T_0+BX$, with $X_{\mu\nu}=\tfrac12\langle\boldsymbol\sigma\cdot\boldsymbol{\mathcal A}\chi_\mu|\boldsymbol\sigma\cdot\mathbf p\chi_\nu\rangle$. Expanding $T$ shows $T_1=X+X^\dagger$. There is no dia term. For $c\to\infty$ the lower equation gives $\mathbf b=T_0^{-1}(T_0+BX^\dagger)\mathbf a$, and the upper one acquires the effective matrix
$$V+(T_0+BX)T_0^{-1}(T_0+BX^\dagger)=V+T_0+BT_1+B^2XT_0^{-1}X^\dagger .$$
The orders $B^0$ and $B^1$ agree with RMB, so $E_1$ and the paramagnetic sum are the same. At order $B^2$, $T_2$ is replaced by $XT_0^{-1}X^\dagger$.

This term is the negative-energy sum. There $v_n=\mathbf a_n^\dagger X\mathbf b+\mathbf b_n^\dagger X^\dagger\mathbf a$ is dominated by the second term, of order $c$. Completeness, $\sum_nC_nC_n^\dagger=\Sigma_0^{-1}$, gives $\sum_n\mathbf b_n\mathbf b_n^\dagger=2c^2T_0^{-1}$, to which positive-energy states contribute only $O(1)$. Dividing by $E_0-E_n\approx2c^2$ leaves $\mathbf a^\dagger XT_0^{-1}X^\dagger\mathbf a$.

The functions $\boldsymbol\sigma\cdot\mathbf p\chi_\mu$ have overlap matrix $2T_0$, so the projector on their span is $P=\sum_{\mu\nu}|\boldsymbol\sigma\cdot\mathbf p\chi_\mu\rangle[(2T_0)^{-1}]_{\mu\nu}\langle\boldsymbol\sigma\cdot\mathbf p\chi_\nu|$. Then $\langle\boldsymbol\sigma\cdot\boldsymbol{\mathcal A}\chi|P|\boldsymbol\sigma\cdot\boldsymbol{\mathcal A}\chi\rangle=(2X)(2T_0)^{-1}(2X^\dagger)=2XT_0^{-1}X^\dagger$, and
$$E_2^{\rm RKB}-E_2^{\rm RMB}\;\longrightarrow\;-\tfrac12\big\|(1-P)\,\boldsymbol\sigma\cdot\boldsymbol{\mathcal A}\,\psi^L\big\|^2\le0 .$$
This fixes the meaning of "faster convergence". Both schemes share the error of the large basis and reach the same value in a complete basis. RKB carries an additional non-positive error of order $c^0$, which vanishes only when the small basis spans $\boldsymbol\sigma\cdot\boldsymbol{\mathcal A}\psi^L$. It does not follow that RMB is closer to the exact value in every basis. In the hydrogen basis of (c) the projected value and the RKB negative sum are both 0.250014, nearer to the exact 0.25 than the RMB value 0.250208. The large-basis error of $+0.000208$ and the projection error of $-0.000194$ happen to cancel.

## (e) What RKB misses in an atom

*For $m_j=\tfrac12$ and a spherical potential, reduce $\boldsymbol\sigma\cdot\boldsymbol\pi$ to radial form and find the fraction of the Langevin term recovered by RKB with s Gaussians only, and with one s and one d$_{3/2}$ Gaussian of equal exponent.*

**Solution.** Insert $1=(\boldsymbol\sigma\cdot\hat{\mathbf r})^2$ and apply the Pauli identity to the inner pair:
$$\boldsymbol\sigma\cdot\mathbf p=\boldsymbol\sigma\cdot\hat{\mathbf r}\,[\hat{\mathbf r}\cdot\mathbf p+i\boldsymbol\sigma\cdot(\hat{\mathbf r}\times\mathbf p)]=-i\boldsymbol\sigma\cdot\hat{\mathbf r}\,\Big(\partial_r-\frac{\boldsymbol\sigma\cdot\mathbf L}{r}\Big).$$
From $J^2=L^2+\boldsymbol\sigma\cdot\mathbf L+\tfrac34$, $\boldsymbol\sigma\cdot\mathbf L\,\Omega_\kappa=-(\kappa+1)\Omega_\kappa$, with eigenvalue 0 for s$_{1/2}$ ($\kappa=-1$) and $\tfrac{15}4-6-\tfrac34=-3$ for d$_{3/2}$ ($\kappa=2$). For the field term, $\hat{\mathbf r}\cdot(\hat{\mathbf z}\times\hat{\mathbf r})=0$ and $\hat{\mathbf r}\times(\hat{\mathbf z}\times\hat{\mathbf r})=\hat{\mathbf z}-\cos\theta\,\hat{\mathbf r}$, so $\boldsymbol\sigma\cdot\boldsymbol{\mathcal A}=\tfrac r2\,i\boldsymbol\sigma\cdot\hat{\mathbf r}\,M$ with $M=\sigma_z-\cos\theta\,\boldsymbol\sigma\cdot\hat{\mathbf r}$. With the unitary $U=-i\boldsymbol\sigma\cdot\hat{\mathbf r}$,
$$\boldsymbol\sigma\cdot\boldsymbol\pi\,g\Omega_\kappa=U\Big[D_\kappa g-\frac{Br}{2}gM\Big]\Omega_\kappa,\qquad D_\kappa=\frac{d}{dr}+\frac{\kappa+1}{r}.$$
Since $\{\sigma_z,\boldsymbol\sigma\cdot\hat{\mathbf r}\}=2\cos\theta$, $M^2=1+\cos^2\theta-2\cos^2\theta=\sin^2\theta$.

The spinors are $\Omega_s=(4\pi)^{-1/2}(1,0)$ and $\Omega_d=\big(-\sqrt{2/5}\,Y_{20},\sqrt{3/5}\,Y_{21}\big)=-(8\pi)^{-1/2}(3\cos^2\theta-1,\;3\cos\theta\sin\theta\,e^{i\varphi})$. The first column of $\boldsymbol\sigma\cdot\hat{\mathbf r}$ is $(\cos\theta,\sin\theta e^{i\varphi})$, so $M\Omega_s=(4\pi)^{-1/2}(\sin^2\theta,-\cos\theta\sin\theta e^{i\varphi})$. Writing $\sin^2\theta=\tfrac23-\tfrac13(3\cos^2\theta-1)$ gives
$$M\Omega_s=\tfrac23\,\Omega_s+\tfrac{\sqrt2}3\,\Omega_d .$$
The squared weights are $\tfrac49$ and $\tfrac29$; they add to $\langle\sin^2\theta\rangle=\tfrac23$, and nothing is left for d$_{5/2}$. The function $\boldsymbol\sigma\cdot\boldsymbol{\mathcal A}\psi^L$ of an s state thus has $\tfrac23$ of its norm in the channel $U\Omega_s$ ($j=\tfrac12$) and $\tfrac13$ in $U\Omega_d$ ($j=\tfrac32$).

For an s state the paramagnetic sum vanishes at $c\to\infty$, because $L_z+\sigma_z$ does not change $l$ and equals 1 on $\Omega_s$, so $T_1=S/2$ in the s block. The RKB functions of s Gaussians are $D_{-1}e^{-\zeta r^2}=-2\zeta re^{-\zeta r^2}$, in the channel $U\Omega_s$. The radial factor $rg$ of $\boldsymbol\sigma\cdot\boldsymbol{\mathcal A}\psi^L$ is a combination of the same $re^{-\zeta r^2}$, so the $j=\tfrac12$ part is captured in full and the $j=\tfrac32$ part not at all. The fraction is exactly $\tfrac23$ in any basis of uncontracted s Gaussians $e^{-\zeta r^2}$ centred on the nucleus. For contracted functions the factor $\zeta$ reweights the primitives, $rg$ is in general no longer in the RKB span, and the fraction is smaller: the single contracted STO-3G function of hydrogen gives 0.506.

A d Gaussian gives $w_\zeta=D_2(r^2e^{-\zeta r^2})=(5r-2\zeta r^3)e^{-\zeta r^2}$, and the target is $re^{-\zeta r^2}$. Let $I_n=\int_0^\infty r^ne^{-2\zeta r^2}dr$. Integration by parts gives $I_{n+2}=(n+1)I_n/4\zeta$, so $I_6=5I_4/4\zeta$ and $I_8=35I_4/16\zeta^2$. With the measure $r^2dr$ the overlap is $5I_4-2\zeta I_6=\tfrac52I_4$, the norm of $w_\zeta$ is $25I_4-20\zeta I_6+4\zeta^2I_8=\tfrac{35}4I_4$, and the target norm is $I_4$. The captured share is $(25/4)/(35/4)=\tfrac57$, and the total fraction is $\tfrac23+\tfrac13\cdot\tfrac57=\tfrac{19}{21}$. Dirac matrix calculations at $c=3000$ give 0.666667 and 0.904762.

## (f) The rate of convergence of RKB in the d basis

*Find the d function whose RKB partner is $re^{-\zeta r^2}$, and the scaling of the missing fraction with the smallest d exponent.*

In the limit $c\to\infty$, RMB gives the Langevin term of its large basis in full, while RKB recovers two thirds of it for an s state with uncontracted s Gaussians and $\tfrac{19}{21}$ with one s and one d$_{3/2}$ Gaussian of equal exponent. It remains to solve (f), to obtain a basis-free Dirac reference and compare both schemes for Th⁸⁹⁺, and to see where RMB does not help.
